## Luttinger–Kohn equation for a nondegenerate band

### Statement

An electron of mass $m$ moves in a crystal with Hamiltonian $H_0=\mathbf p^2/2m+V(\mathbf r)$, where $V$ has the lattice period, and in an additional potential energy $U(\mathbf r)$. Let $\mathbf k_0$ be a band extremum and $\varphi_n$ the Bloch functions at $\mathbf k_0$, with $H_0\varphi_n=E_n\varphi_n$. They are orthonormal in the cell average,

$$\frac1{\Omega_c}\int_{\rm cell}\varphi_n^*\varphi_{n'}\,d^3r=\delta_{nn'},\qquad \mathbf p_{nn'}=\frac1{\Omega_c}\int_{\rm cell}\varphi_n^*\,\mathbf p\,\varphi_{n'}\,d^3r .$$

The band of interest is labelled $c$. Wave vectors $\mathbf k$ are measured from $\mathbf k_0$, and repeated Cartesian indices $a,b$ are summed.

**Premises**

1. Spin–orbit coupling is left out of $H_0$. The level $E_c$ is nondegenerate, a finite energy separates it from every other $E_{n'}$, and $\mathbf p_{cc}=0$.
2. $U$ and the envelopes vary slowly. With a small parameter $\varepsilon$, each factor $\mathbf k$ or gradient counts as order $\varepsilon$, while $U$ and $E-E_c$ count as order $\varepsilon^2$.
3. Fourier components of the envelopes, and of $U$ times an envelope, are dropped for $|\mathbf k|>\kappa$. Those of $U$ vanish for $|\mathbf q|>q_c$, where $q_c+2\kappa$ is smaller than the shortest nonzero reciprocal-lattice vector.
4. The sums over bands converge.

**Result.** Through order $\varepsilon^2$ the envelope $F$ obeys

$$\left[\frac{\hbar^2}{2}\left(\frac1{m^*}\right)_{ab}k_ak_b+U(\mathbf r)\right]F=(E-E_c)F,\qquad \mathbf k=-i\nabla, \tag{1}$$

$$\left(\frac1{m^*}\right)_{ab}=\frac{\delta_{ab}}m+\frac1{m^2}\sum_{n'\ne c}\frac{p^a_{cn'}p^b_{n'c}+p^b_{cn'}p^a_{n'c}}{E_c-E_{n'}}. \tag{2}$$

Through order $\varepsilon$ the wave function is

$$\psi=F\varphi_c+\frac{\hbar}{m}\sum_{n'\ne c}\varphi_{n'}\,\frac{\mathbf p_{n'c}\cdot(-i\nabla F)}{E_c-E_{n'}}. \tag{3}$$

### Proof

**Step 1: the basis.** In a periodic box of volume $\Omega$ take

$$\chi_{n\mathbf k}=\Omega^{-1/2}e^{i\mathbf k\cdot\mathbf r}\varphi_n(\mathbf r),$$

with $\mathbf k$ running over one Brillouin zone. A function with Bloch vector $\mathbf k_0+\mathbf k$ is $e^{i\mathbf k\cdot\mathbf r}$ times a function with Bloch vector $\mathbf k_0$, and the latter can be expanded in the $\varphi_n$. The basis is therefore complete. The product $\varphi_n^*\varphi_{n'}$ has the lattice period, so the overlap of $\chi_{n\mathbf k}$ and $\chi_{n'\mathbf k'}$ vanishes for $\mathbf k\ne\mathbf k'$. For $\mathbf k=\mathbf k'$ it equals the cell average $\delta_{nn'}$.

**Step 2: matrix elements of $H_0$.** Moving the plane wave through the momentum operator replaces $\mathbf p$ by $\mathbf p+\hbar\mathbf k$:

$$e^{-i\mathbf k\cdot\mathbf r}H_0e^{i\mathbf k\cdot\mathbf r}=H_0+\frac{\hbar}{m}\mathbf k\cdot\mathbf p+\frac{\hbar^2k^2}{2m}.$$

Hence

$$\langle n\mathbf k|H_0|n'\mathbf k'\rangle=\delta_{\mathbf k\mathbf k'}\left[\left(E_n+\frac{\hbar^2k^2}{2m}\right)\delta_{nn'}+\frac\hbar m\mathbf k\cdot\mathbf p_{nn'}\right].$$

**Step 3: matrix elements of $U$.** Write $\varphi_n^*\varphi_{n'}=\sum_{\mathbf G}B^{nn'}_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$ and $\tilde U(\mathbf q)=\Omega^{-1}\int U e^{-i\mathbf q\cdot\mathbf r}d^3r$. Then

$$\langle n\mathbf k|U|n'\mathbf k'\rangle=\sum_{\mathbf G}B^{nn'}_{\mathbf G}\,\tilde U(\mathbf k-\mathbf k'-\mathbf G).$$

For $|\mathbf k|,|\mathbf k'|\le\kappa$ and $\mathbf G\neq0$ the argument has length at least $|\mathbf G|-2\kappa>q_c$, so these terms vanish by premise 3. Orthonormality gives $B_0^{nn'}=\delta_{nn'}$, which leaves

$$\langle n\mathbf k|U|n'\mathbf k'\rangle=\delta_{nn'}\tilde U(\mathbf k-\mathbf k').$$

In this basis $U$ does not couple bands.

**Step 4: ordering.** The Hamiltonian is $H=D+H_1+H_2$. Here $D$ has the elements $E_n\delta_{nn'}$, $H_1$ has the elements $(\hbar/m)\mathbf k\cdot\mathbf p_{nn'}$ and is of order $\varepsilon$, and $H_2=\hbar^2k^2/2m+U$ is of order $\varepsilon^2$. Split $H_1=H_1'+H_1''$, where $H_1'$ connects $c$ with the other bands and $H_1''$ acts among the other bands. Since $\mathbf p_{cc}=0$, there is no further part.

**Step 5: the canonical transformation.** For an anti-Hermitian $S$ of order $\varepsilon$, $e^S$ is unitary and

$$\tilde H=e^{-S}He^{S}=H+[H,S]+\tfrac12[[H,S],S]+\dots$$

The first-order coupling of $c$ to the other bands disappears if $H_1'+[D,S]=0$. Because $[D,S]_{nn'}=(E_n-E_{n'})S_{nn'}$, the solution is

$$S_{n'c}=\frac{\hbar}{m}\frac{\mathbf k\cdot\mathbf p_{n'c}}{E_c-E_{n'}},\qquad S_{cn'}=-\frac{\hbar}{m}\frac{\mathbf k\cdot\mathbf p_{cn'}}{E_c-E_{n'}}, \tag{4}$$

with all other elements zero. The denominators contain differences from $E_c$ alone, so degeneracies among the other bands do no harm.

**Step 6: second order.** Inserting $[D,S]=-H_1'$, the terms of order $\varepsilon^2$ are

$$H_2+[H_1,S]+\tfrac12[[D,S],S]=H_2+[H_1'',S]+\tfrac12[H_1',S].$$

The term $[H_1'',S]$ connects $c$ with other bands and has no $cc$ element. The last term gives

$$\tfrac12[H_1',S]_{cc}=\tfrac12\sum_{n'\ne c}\left(H'_{1,cn'}S_{n'c}-S_{cn'}H'_{1,n'c}\right)=\frac{\hbar^2}{m^2}\sum_{n'\ne c}\frac{(\mathbf k\cdot\mathbf p_{cn'})(\mathbf k\cdot\mathbf p_{n'c})}{E_c-E_{n'}}.$$

The product $k_ak_b$ is symmetric in $a,b$, so $p^a_{cn'}p^b_{n'c}$ may be replaced by half the sum of itself and its counterpart with $a,b$ exchanged. Adding $\hbar^2k^2/2m$ yields $(\hbar^2/2)(1/m^*)_{ab}k_ak_b$ with the tensor (2).

The transformation also acts on $U$. Since $S$ is linear in $\mathbf k$, the commutator $[U,S]$ contains one gradient of $U$ and is of order $\varepsilon^3$. The double commutator is of order $\varepsilon^4$. Both are dropped.

**Step 7: decoupling.** Let $\tilde A_n(\mathbf k)$ be the amplitudes in the transformed representation. What still couples $c$ to the other bands is of order $\varepsilon^2$. By premises 1 and 2, $E-E_{n'}$ stays finite as $\varepsilon\to0$, so the equations for $n'\neq c$ give $\tilde A_{n'}$ of order $\varepsilon^2$ relative to $\tilde A_c$. Their feedback on band $c$ is of order $\varepsilon^4$. Through order $\varepsilon^2$,

$$\frac{\hbar^2}{2}\left(\frac1{m^*}\right)_{ab}k_ak_b\tilde A_c(\mathbf k)+\sum_{\mathbf k'}\tilde U(\mathbf k-\mathbf k')\tilde A_c(\mathbf k')=(E-E_c)\tilde A_c(\mathbf k).$$

Define $F(\mathbf r)=\Omega^{-1/2}\sum_{\mathbf k}\tilde A_c(\mathbf k)e^{i\mathbf k\cdot\mathbf r}$. Multiplying the equation by $\Omega^{-1/2}e^{i\mathbf k\cdot\mathbf r}$ and summing turns $\mathbf k$ into $-i\nabla$ and the convolution into the product $UF$. This is (1).

**Step 8: the wave function.** The original amplitudes are $A=e^S\tilde A$. To first order $A_c=\tilde A_c$ and $A_{n'}=S_{n'c}\tilde A_c$. Inserting (4) in $\psi=\sum_{n\mathbf k}A_n(\mathbf k)\chi_{n\mathbf k}$ gives (3). $\blacksquare$

### The tensor at the L point

Take the L valley of Ge on the $[111]$ axis, with a nondegenerate conduction level at $\mathbf k_0$. The vectors $\mathbf k_0$ and $-\mathbf k_0$ differ by a reciprocal-lattice vector, and the diamond structure has inversion centres. Inversion therefore maps $\varphi_c$ to $\pm\varphi_c$. Since $\mathbf p$ is odd, $\mathbf p_{cc}=0$, as premise 1 requires.

The threefold rotation about $[111]$ leaves $\mathbf k_0$ unchanged. It multiplies $\varphi_c$ by a phase and transforms each set of degenerate levels within itself, so the tensor (2) is invariant under the cyclic exchange $x\to y\to z\to x$. Its diagonal elements all equal some $\alpha$, and its off-diagonal elements all equal some $\beta$. The vector $(1,1,1)$ has eigenvalue $\alpha+2\beta=1/m_l$, and vectors perpendicular to it have eigenvalue $\alpha-\beta=1/m_t$. Eliminating $\beta$ gives

$$\left(\frac1{m^*}\right)_{zz}=\alpha=\frac13\left(\frac1{m_l}+\frac2{m_t}\right)\equiv w. \tag{5}$$

For the other three L valleys $\alpha$ is the same, because their axes are images of $[111]$ under cubic operations that keep or reverse the $z$ axis.

### Numerical illustration: a parabolic well in a Ge layer

**Band model.** At L, let $\varphi_c$ couple to a doublet at energy $\Delta_t$ below it and to a singlet at $\Delta_l$ above it. The two doublet states couple through the two momentum components perpendicular to $[111]$, each with matrix element of modulus $P_t$. The singlet couples through the component along $[111]$, with modulus $P_l$. Put $E_t=2P_t^2/m$ and $E_l=2P_l^2/m$. Equation (2) then gives

$$\frac1{m_t}=\frac1m\left(1+\frac{E_t}{\Delta_t}\right),\qquad \frac1{m_l}=\frac1m\left(1-\frac{E_l}{\Delta_l}\right).$$

The lower levels reduce the mass and the upper level raises it. The assumed parameters are $E_t=$ 24 eV, $\Delta_t=$ 2 eV, $E_l=$ 3 eV and $\Delta_l=$ 8 eV. They yield $m_t=$ 0.0769 $m$ and $m_l=$ 1.60 $m$. By (5), the mass for motion along $[001]$ is $1/w=$ 0.113 $m$. These masses belong to the model.

**Potential.** A layer normal to $[001]$ carries uniformly smeared fixed positive charge of density $eN$, with $N=$ 10¹⁷ cm$^{-3}$, and no other mobile charge. The static dielectric constant of Ge is $\epsilon_r=$ 16.2 (300 K, compiled value, Ioffe Institute). Poisson's equation, with the potential symmetric about $z=0$, gives for the electron

$$U=\frac12Kz^2,\qquad K=\frac{e^2N}{\epsilon_0\epsilon_r}.$$

The model extends this parabola to all $z$.

**Levels.** For $k_x=k_y=0$, equation (1) becomes

$$-\frac{\hbar^2w}{2}\frac{d^2F}{dz^2}+\frac12Kz^2F=(E-E_c)F.$$

This is a harmonic oscillator with

$$E_j-E_c=\hbar\omega\left(j+\tfrac12\right),\quad \omega=\sqrt{Kw},\quad F_0\propto e^{-z^2/2\ell^2},\quad \ell^2=\hbar\sqrt{w/K},$$

where $j=0,1,2,\dots$. The numbers are $\hbar\omega=$ 8.69 meV and $\ell=$ 8.82 nm. The lowest level lies 4.346 meV above $E_c$. Since $w$ is common to the four L valleys, each has this same ladder.

**Admixture of other bands.** The second term of (3) carries the weight

$$W=\frac{\hbar^2}{m^2}\langle k_z^2\rangle\sum_{n'\ne c}\frac{|p^z_{n'c}|^2}{(E_c-E_{n'})^2}
=\frac{\hbar^2}{4m\ell^2}\left(\frac{2E_t}{3\Delta_t^2}+\frac{E_l}{3\Delta_l^2}\right).$$

Here $\langle k_z^2\rangle=1/2\ell^2$ for $F_0$. The $z$ axis has squared projection $1/3$ on $[111]$ and $2/3$ on the plane normal to it. The result is $W=$ 9.83 × 10⁻⁴, below one per cent.

**Check by diagonalisation.** Before the transformation, the envelopes $F_n$ of the same band model obey

$$\left(E_n+\frac{\hbar^2k_z^2}{2m}+U\right)F_n+\frac\hbar m\sum_{n'}p^z_{nn'}k_zF_{n'}=EF_n .$$

One combination of the doublet couples to $\varphi_c$, with $|p^z|^2=2P_t^2/3$, and the orthogonal combination drops out. The singlet couples with $|p^z|^2=P_l^2/3$. By parity, the doublet and the singlet do not couple to each other. Expanding each remaining envelope in the first twelve oscillator functions of length $\ell$ and diagonalising places the lowest conduction level 4.349 meV above $E_c$, with weight 9.86 × 10⁻⁴ in the other bands. The level agrees with $\hbar\omega/2$ within one per cent, so in this model the single equation (1) reproduces the lowest conduction level of the coupled-band problem, in the twelve-function basis, to that accuracy.